# Can a current-free extension at the anode raise cathode tension?: a program that tests the result

```python
"""
Result under test: a current-free extension joined to the ANODE of a metal
line, equal to it in length, section and modulus, raises the steady cathode
electromigration tension from G*L/2 to 3*G*L/4.
Symbols: L active length, j current density, G = Z*e*rho*j/Omega stress slope,
Z size of effective charge, rho resistivity, Omega atomic volume,
B effective modulus (dC/C = -dsigma/B), D atomic diffusivity,
kappa = D*B*Omega/(kB*T) stress diffusivity,
w = (area*length/B of extension)/(area*length/B of active part).
Tension is positive; x runs from cathode to anode.
Scaled tests use L = G = kappa = 1.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erfc


def stress_operator(n, n_left, n_right, area=1.0, modulus=1.0):
    """Finite-volume rate matrix and source; atoms cannot leave either end."""
    total = n_left + n + n_right
    active = np.zeros(total)
    active[n_left:n_left + n] = 1.0
    section = np.where(active > 0, 1.0, area)
    stiffness = np.where(active > 0, 1.0, modulus)
    h = 1.0 / n
    matrix = np.zeros((total, total))
    source = np.zeros(total)
    for i in range(total - 1):
        face = 2.0 / (1.0 / section[i] + 1.0 / section[i + 1])
        wind = face * 0.5 * (active[i] + active[i + 1])
        for cell, sign in ((i, 1.0), (i + 1, -1.0)):
            gain = sign * stiffness[cell] / (section[cell] * h)
            matrix[cell, i + 1] += gain * face / h
            matrix[cell, i] -= gain * face / h
            source[cell] += gain * wind
    return matrix, source


def evolve(matrix, source, time):
    """Stress at a given time, starting from zero stress."""
    size = len(source)
    augmented = np.zeros((size + 1, size + 1))
    augmented[:size, :size] = matrix
    augmented[:size, size] = source
    return expm(augmented * time)[:size, size]


# Steady state reached by time evolution, against the closed formulas
n = 40
for n_ext, area, modulus in ((0, 1, 1), (40, 1, 1), (28, 2.0, 1.6),
                             (20, 0.5, 0.7)):
    w = (n_ext / n) * area / modulus
    stress = evolve(*stress_operator(n, 0, n_ext, area, modulus), 40.0)
    cathode = stress[0] + 0.5 / n
    anode = stress[n - 1] - 0.5 / n
    assert abs(cathode - (0.5 + w) / (1 + w)) < 1e-6
    assert abs(anode + 0.5 / (1 + w)) < 1e-6
    if n_ext == 0:
        bare_factor = cathode
    if n_ext == 40:
        extended_factor, extended_anode = cathode, anode
        mean_active = stress[:n].mean()
        assert abs(mean_active - 0.25) < 1e-6
    if n_ext > 0:
        stress = evolve(*stress_operator(n, n_ext, 0, area, modulus), 40.0)
        reservoir = stress[n_ext] + 0.5 / n
        assert abs(reservoir - 0.5 / (1 + w)) < 1e-6
        if n_ext == 40:
            reservoir_factor = reservoir
assert abs(extended_factor / bare_factor - 1.5) < 1e-5


# Transient cathode tension from image sources
def spread(z, t):
    z = np.abs(z)
    return (np.sqrt(t / np.pi) * np.exp(-z**2 / (4 * t))
            - 0.5 * z * erfc(z / (2 * np.sqrt(t))))


images = np.arange(-60, 61)


def bare_tension(t):
    return 2 * np.sum(spread(2 * images, t) - spread(2 * images + 1, t))


def extended_tension(t):
    return np.sum(2 * spread(4 * images, t) - spread(2 * images + 1, t))


n = 80
bare_system = stress_operator(n, 0, 0)
extended_system = stress_operator(n, 0, n)
for t in (0.05, 0.2, 0.6, 2.0):
    numeric_bare = evolve(*bare_system, t)[0] + 0.5 / n
    numeric_ext = evolve(*extended_system, t)[0] + 0.5 / n
    assert abs(numeric_bare - bare_tension(t)) < 5e-4
    assert abs(numeric_ext - extended_tension(t)) < 5e-4
for t in np.logspace(-3, 1, 80):
    assert extended_tension(t) - bare_tension(t) > -1e-11
slow_bare = np.sort(-np.linalg.eigvalsh(bare_system[0]))[1]
slow_ext = np.sort(-np.linalg.eigvalsh(extended_system[0]))[1]
assert abs(slow_bare / np.pi**2 - 1) < 1e-3
assert abs(slow_ext / (np.pi**2 / 4) - 1) < 1e-3


# Nonlinear evolution: exact atom counting and stress-dependent diffusivity
def nonlinear_cathode(diffusion_slope, modulus=2.0, cells=30):
    h = 1.0 / cells
    active = np.r_[np.ones(cells), np.zeros(cells)]
    wind = 0.5 * (active[1:] + active[:-1])

    def rate(_, density):
        sigma = -modulus * np.log(density)
        mean_density = 0.5 * (density[1:] + density[:-1])
        mean_sigma = 0.5 * (sigma[1:] + sigma[:-1])
        flux = (mean_density * np.exp(diffusion_slope * mean_sigma)
                * (np.diff(sigma) / h + wind) / modulus)
        return -np.diff(np.r_[0.0, flux, 0.0]) / h

    run = solve_ivp(rate, (0, 30), np.ones(2 * cells), method="BDF",
                    rtol=1e-8, atol=1e-10)
    assert run.success
    return -modulus * np.log(run.y[0, -1]) + 0.5 * h


def counted_tension(modulus):
    """Cathode tension with density proportional to exp(-sigma/B)."""
    part = quad(lambda x: np.expm1(x / modulus), 0, 1)[0]
    return modulus * np.log1p(0.5 * (part + np.expm1(1 / modulus)))


for slope in (0.0, 2.0):
    assert abs(nonlinear_cathode(slope) - counted_tension(2.0)) < 2e-4

# Worked example: rough values for copper in a low-k dielectric. B = 10 GPa
# assumes a stiff liner and cap; soft low-k alone would give a smaller B,
# which changes the times and the thermal tension.
length_nm, width_nm, height_nm = 20000.0, 100.0, 200.0
j_MA, rho_uohm, charge = 2.0, 4.5, 1.0
omega_nm3, B_GPa, critical_MPa = 0.0118, 10.0, 150.0
T_test, T_use = 573.0, 378.0
D0_cm2, barrier_eV = 1e-5, 0.85
L, omega, B = length_nm * 1e-9, omega_nm3 * 1e-27, B_GPa * 1e9
j, rho = j_MA * 1e10, rho_uohm * 1e-8
section = width_nm * height_nm * 1e-18
GL = charge * sc.e * rho * j * L / omega / 1e6
jL = j * L / 100.0

# The same stress difference evaluated wholly in atomic units
a0 = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
rho_au = rho / (a0 * sc.hbar / sc.e**2)
j_au = j / (sc.e * hartree / sc.hbar / a0**2)
GL_au = charge * rho_au * j_au * (L / a0) / (omega / a0**3)
assert abs(GL_au * hartree / a0**3 / 1e6 / GL - 1) < 1e-7

bare, extended = GL * bare_factor, GL * extended_factor
limit_bare = jL * critical_MPa / bare
limit_extended = jL * critical_MPa / extended
assert bare < critical_MPa < extended
assert abs(limit_extended / limit_bare - 2 / 3) < 1e-5
fraction_moved = mean_active * GL * 1e6 / B
atoms_moved = fraction_moved * section * L / omega


def diffusion_time(T):
    """D in cm2/s and L**2/kappa in seconds."""
    D = D0_cm2 * np.exp(-barrier_eV * sc.e / (sc.k * T))
    return D, L**2 / (D * 1e-4 * B * omega / (sc.k * T))


D_test, tau_test = diffusion_time(T_test)
t_void = brentq(lambda t: extended_tension(t) - critical_MPa / GL, 1e-4, 20)
check = evolve(*extended_system, t_void)[0] + 0.5 / n
assert abs(check - critical_MPa / GL) < 5e-4
bare_then = GL * bare_tension(t_void)

# Joule heating and thermomigration
k_low, k_oxide, depth_nm, heat_transport_eV = 0.3, 1.2, 1000.0, 1.0
radius_nm = (width_nm + height_nm) / np.pi
shape = 2 * np.pi / np.arccosh((depth_nm + height_nm / 2) / radius_nm)
power = j**2 * rho * section
rise = power / (k_low * shape)
rise_oxide = power / (k_oxide * shape)
lorenz = np.pi**2 / 3 * (sc.k / sc.e)**2
k_metal = lorenz * T_test / rho
healing = np.sqrt(k_metal * section / (k_low * shape))
cells = 800
h = 2 * L / cells
lap = (np.diag(np.full(cells, -2.0)) + np.diag(np.ones(cells - 1), 1)
       + np.diag(np.ones(cells - 1), -1))
lap[0, 0] = lap[-1, -1] = -1.0
heated = np.r_[np.ones(cells // 2), np.zeros(cells // 2)]
warmth = np.linalg.solve(np.eye(cells) - (healing / h)**2 * lap,
                         rise * heated)
log_T = np.log(T_test + warmth)
thermo = (heat_transport_eV * sc.e / omega / 1e6
          * (log_T[0] - log_T.mean()))
thermo_simple = (heat_transport_eV * sc.e * rise
                 / (2 * omega * T_test) / 1e6)
assert abs(thermo / thermo_simple - 1) < 0.01

# Other neglected effects at the test temperature
scaled_B = B / (GL * 1e6)
counting = GL * (counted_tension(scaled_B) - 0.75)
assert abs(counting / (5 * GL / (96 * scaled_B)) - 1) < 0.05
crowding = GL * width_nm / length_nm
rho_slope = 0.007
rho_change = 100 * rho_slope * rise / rho_uohm
assert extended - thermo - crowding > critical_MPa
assert bare + crowding < critical_MPa

# Temperature of use: thermal tension, smaller resistivity, slow diffusion.
# The thermal tension is the value after atoms have evened out the stresses in
# all directions; before that it can be larger and the times shorter.
mismatch = 14e-6
thermal = 3 * B * mismatch * (T_test - T_use) / 1e6
margin = critical_MPa - thermal
rho_use = rho_uohm - rho_slope * (T_test - T_use)
GL_use = GL * rho_use / rho_uohm
use_limit_bare = jL * margin / (GL_use * bare_factor)
use_limit_ext = jL * margin / (GL_use * extended_factor)
total_ratio = ((thermal + GL_use * extended_factor)
               / (thermal + GL_use * bare_factor))
D_use, tau_use = diffusion_time(T_use)
year = sc.Julian_year
assert 0 < margin / GL_use < 0.5
use_bare = brentq(lambda t: bare_tension(t) - margin / GL_use, 1e-4, 20)
use_ext = brentq(lambda t: extended_tension(t) - margin / GL_use, 1e-4, 20)
assert use_ext <= use_bare

to_eV_A3 = 1e6 * 1e-30 / sc.e
print(f"active length = extension length: {length_nm:.0f} nm")
print(f"line width, height: {width_nm:.0f}, {height_nm:.0f} nm")
print(f"current density: {j_MA:.1f} MA/cm2; jL: {jL:.0f} A/cm")
print(f"resistivity at test: {rho_uohm:.2f} uohm cm; Z: {charge:.1f}")
print(f"atomic volume: {omega_nm3:.4f} nm3; modulus B: {B_GPa:.0f} GPa")
print(f"test, use temperature: {T_test:.0f}, {T_use:.0f} K")
print(f"D prefactor: {D0_cm2:.1e} cm2/s; barrier: {barrier_eV:.2f} eV")
print(f"scaled cathode tension, bare: {bare_factor:.4f} GL")
print(f"scaled cathode tension, anode extension: {extended_factor:.4f} GL")
print(f"scaled cathode tension, cathode extension: {reservoir_factor:.4f} GL")
print(f"stress difference GL: {GL:.1f} MPa")
print(f"bare cathode tension: {bare:.1f} MPa = {bare*to_eV_A3:.3e} eV/A3")
print(f"extended cathode tension: {extended:.1f} MPa"
      f" = {extended*to_eV_A3:.3e} eV/A3")
print(f"cathode tension, cathode extension: {GL*reservoir_factor:.1f} MPa")
print(f"anode stress, bare: {-GL*(1-bare_factor):.1f} MPa")
print(f"anode stress, anode extension: {GL*extended_anode:.1f} MPa")
print(f"critical tension (chosen): {critical_MPa:.0f} MPa")
print(f"jL limit at test, bare: {limit_bare:.0f} A/cm")
print(f"jL limit at test, extended: {limit_extended:.0f} A/cm")
print(f"fraction of active atoms moved: {100*fraction_moved:.3f} percent")
print(f"atoms moved into extension: {atoms_moved:.2e}")
print(f"diffusivity at test: {D_test:.2e} cm2/s")
print(f"L^2/kappa at test: {tau_test/3600:.1f} h")
print(f"slowest relaxation, bare: {tau_test/np.pi**2/3600:.1f} h")
print(f"slowest relaxation, extended: {4*tau_test/np.pi**2/3600:.1f} h")
print(f"extended line reaches critical: {t_void*tau_test/3600:.1f} h")
print(f"same in units of L^2/kappa: {t_void:.4f}")
print(f"bare cathode tension at that time: {bare_then:.1f} MPa")
print(f"low-k, oxide heat conductivity: {k_low:.1f}, {k_oxide:.1f} W/(m K)")
print(f"dielectric thickness below line: {depth_nm:.0f} nm")
print(f"Joule heating in low-k: {rise:.3f} K; in oxide: {rise_oxide:.3f} K")
print(f"thermal healing length: {healing*1e9:.0f} nm")
print(f"heat of transport (rough size): {heat_transport_eV:.1f} eV")
print(f"thermomigration shift at cathode: +/-{thermo:.2f} MPa")
print(f"exact atom counting shift: {counting:.3f} MPa")
print(f"current spreading at joint, size: {crowding:.2f} MPa")
print(f"resistivity change by Joule heating: {rho_change:.3f} percent")
print(f"expansion mismatch (rough): {mismatch:.1e} 1/K")
print(f"thermal tension at use: {thermal:.1f} MPa; margin: {margin:.1f} MPa")
print(f"resistivity slope: {rho_slope:.3f} uohm cm/K")
print(f"resistivity at use: {rho_use:.2f} uohm cm; GL: {GL_use:.1f} MPa")
print(f"ratio of total cathode tensions at use: {total_ratio:.3f}")
print(f"jL limit at use, bare: {use_limit_bare:.0f} A/cm")
print(f"jL limit at use, extended: {use_limit_ext:.0f} A/cm")
print(f"diffusivity at use: {D_use:.2e} cm2/s")
print(f"L^2/kappa at use: {tau_use/year:.1f} years")
print(f"critical reached at use, bare: {use_bare*tau_use/year:.2f} years")
print(f"critical reached at use, extended: {use_ext*tau_use/year:.2f} years")
print("no test failed")
```

It prints:

```
active length = extension length: 20000 nm
line width, height: 100, 200 nm
current density: 2.0 MA/cm2; jL: 4000 A/cm
resistivity at test: 4.50 uohm cm; Z: 1.0
atomic volume: 0.0118 nm3; modulus B: 10 GPa
test, use temperature: 573, 378 K
D prefactor: 1.0e-05 cm2/s; barrier: 0.85 eV
scaled cathode tension, bare: 0.5000 GL
scaled cathode tension, anode extension: 0.7500 GL
scaled cathode tension, cathode extension: 0.2500 GL
stress difference GL: 244.4 MPa
bare cathode tension: 122.2 MPa = 7.627e-04 eV/A3
extended cathode tension: 183.3 MPa = 1.144e-03 eV/A3
cathode tension, cathode extension: 61.1 MPa
anode stress, bare: -122.2 MPa
anode stress, anode extension: -61.1 MPa
critical tension (chosen): 150 MPa
jL limit at test, bare: 4910 A/cm
jL limit at test, extended: 3273 A/cm
fraction of active atoms moved: 0.611 percent
atoms moved into extension: 2.07e+08
diffusivity at test: 3.34e-13 cm2/s
L^2/kappa at test: 223.0 h
slowest relaxation, bare: 22.6 h
slowest relaxation, extended: 90.4 h
extended line reaches critical: 100.1 h
same in units of L^2/kappa: 0.4490
bare cathode tension at that time: 121.0 MPa
low-k, oxide heat conductivity: 0.3, 1.2 W/(m K)
dielectric thickness below line: 1000 nm
Joule heating in low-k: 0.599 K; in oxide: 0.150 K
thermal healing length: 3217 nm
heat of transport (rough size): 1.0 eV
thermomigration shift at cathode: +/-7.06 MPa
exact atom counting shift: 0.310 MPa
current spreading at joint, size: 1.22 MPa
resistivity change by Joule heating: 0.093 percent
expansion mismatch (rough): 1.4e-05 1/K
thermal tension at use: 81.9 MPa; margin: 68.1 MPa
resistivity slope: 0.007 uohm cm/K
resistivity at use: 3.13 uohm cm; GL: 170.3 MPa
ratio of total cathode tensions at use: 1.255
jL limit at use, bare: 3200 A/cm
jL limit at use, extended: 2133 A/cm
diffusivity at use: 4.65e-17 cm2/s
L^2/kappa at use: 120.6 years
critical reached at use, bare: 17.10 years
critical reached at use, extended: 15.93 years
no test failed
```
